# Cahn's coherent spinodal and vacancy-rich regions in an isotropic oxide: a program that tests the result

```python
"""
Coherent spinodal of a crystal with vacancy site fraction c.
Result under test: for composition waves that fill the bulk (no relief at free
surfaces or by bending), a uniform, stress-free, isotropic crystal is unstable when
    f''(c) + 2 eta^2 E/(1-nu) < 0,
f: chemical free energy per volume, eta = d ln a/dc (a: lattice parameter),
E: Young modulus, nu: Poisson ratio. Misfit strain narrows the unstable range.
Regular solution per site: kT[c ln c+(1-c)ln(1-c)] + W c(1-c).
Energies in eV per anion site, lengths in nm, moduli in GPa.
"""
import numpy as np
from scipy.constants import k as k_joule, e as q_e, epsilon_0
from scipy.optimize import brentq

KB = k_joule / q_e                 # eV/K
GPA_NM3 = 1e-18 / q_e              # eV in one GPa nm^3
EYE = np.eye(3)
rng = np.random.default_rng(4)

# Inputs: rough MgO-like values; W and eta are round model parameters
a_lat, young, nu, eps_r = 0.421, 310.0, 0.18, 10.0
c11, c12, c44 = 300.0, 95.0, 155.0
W, eta, T = 0.25, 0.04, 600.0
c_mid, c_wave, film = 0.145, 0.25, 10.0
field_MV_cm = 5.0
omega = a_lat**3 / 4
kT = KB * T


def cubic_tensor(s11, s12, s44):
    C = s12 * np.einsum('ij,kl->ijkl', EYE, EYE)
    C += s44 * (np.einsum('ik,jl->ijkl', EYE, EYE)
                + np.einsum('il,jk->ijkl', EYE, EYE))
    for i in range(3):
        C[i, i, i, i] += s11 - s12 - 2 * s44
    return C


def relaxed_strain(C, direction):
    """Equilibrium strain of a plane wave of unit stress-free strain."""
    n = np.asarray(direction, float)
    n = n / np.linalg.norm(n)
    christoffel = np.einsum('i,ijkl,l->jk', n, C, n)
    u = np.linalg.solve(christoffel, n @ np.einsum('ijkk->ij', C))
    return 0.5 * (np.outer(n, u) + np.outer(u, n))


def wave_cost(C, direction):
    d = relaxed_strain(C, direction) - EYE
    return 0.5 * np.einsum('ij,ijkl,kl', d, C, d)


def field_cost(C, dc, extra=0.0):
    """Mean elastic energy, real-space average, per mean square of dc."""
    N = dc.shape[0]
    freq = np.fft.fftfreq(N) * N
    dck = np.fft.fftn(dc)
    vk = np.fft.fftn(rng.normal(size=dc.shape + (3,)), axes=(0, 1, 2))
    strain = np.zeros(dc.shape + (3, 3), complex)
    for idx in np.ndindex(dc.shape):
        kv = freq[list(idx)]
        if np.any(kv != 0):
            strain[idx] = relaxed_strain(C, kv) * dck[idx]
            g = 1j * np.outer(kv, vk[idx])
            strain[idx] += extra * 0.5 * (g + g.T)
    d = np.fft.ifftn(strain, axes=(0, 1, 2)).real - dc[..., None, None] * EYE
    stress = np.einsum('...ij,ijkl->...kl', d, C)
    return 0.5 * np.mean(np.sum(stress * d, axis=(-1, -2))) / np.mean(dc**2)


def clamped_cost(C, clamped):
    """Energy at unit misfit: listed axes held, the other axes relax."""
    M = np.einsum('iijj->ij', C)
    d = np.zeros(3)
    d[clamped] = -1.0
    free = [i for i in range(3) if i not in clamped]
    d[free] = np.linalg.solve(M[np.ix_(free, free)], -(M @ d)[free])
    return 0.5 * d @ M @ d


# Elastic cost: derived formula against solutions from the full tensor
lam = young * nu / ((1 + nu) * (1 - 2 * nu))
mu = young / (2 * (1 + nu))
C_iso = cubic_tensor(lam + 2 * mu, lam, mu)
Y = young / (1 - nu)
bulk = lam + 2 * mu / 3
for direction in rng.normal(size=(20, 3)):
    assert abs(wave_cost(C_iso, direction) / Y - 1) < 1e-10
    trace = np.trace(relaxed_strain(C_iso, direction))
    assert abs(trace - (1 + nu) / (1 - nu)) < 1e-10
    assert abs(trace - 3 * bulk / (lam + 2 * mu)) < 1e-10
random_field = rng.normal(size=(9, 9, 9))
random_field -= random_field.mean()
x = np.arange(9) - 4
cylinder = np.repeat(((x[:, None]**2 + x[None, :]**2) < 6.5)[:, :, None], 9, 2)
cylinder = cylinder - cylinder.mean()
cost_random = field_cost(C_iso, random_field)
cost_filament = field_cost(C_iso, cylinder)
assert abs(cost_random / Y - 1) < 1e-9
assert abs(cost_filament / Y - 1) < 1e-9
for amount in (0.01, -0.01):
    assert field_cost(C_iso, random_field, amount) > cost_random
plate_modulus = clamped_cost(C_iso, [1])
assert abs(clamped_cost(C_iso, [1, 2]) / Y - 1) < 1e-10
assert abs(plate_modulus / (young / 2) - 1) < 1e-10

# Curved a(c) and composition-dependent moduli drop out at second order
phase = 2 * np.pi * (np.arange(128) + 0.5) / 128


def laminate_ratio(amp):
    dc = amp * np.cos(phase)
    misfit = np.expm1(eta * dc + 0.1 * dc**2)
    local_Y = Y * (1 - 0.8 * dc)
    common = np.mean(local_Y * misfit) / np.mean(local_Y)
    energy = np.mean(local_Y * (common - misfit)**2)
    return energy / (Y * eta**2 * np.mean(dc**2))


assert abs(laminate_ratio(1e-2) - 1) < 1e-3
assert abs(laminate_ratio(1e-3) - 1) < 1e-5


# Spinodal limits: closed form against the energy of small finite waves
def chem(c):
    return kT * (c * np.log(c) + (1 - c) * np.log(1 - c)) + W * c * (1 - c)


def limits(w, temp):
    half = 0.5 * np.sqrt(1 - 2 * KB * temp / w)
    return 0.5 - half, 0.5 + half


def wave_stiffness(c, elastic):
    dc = 1e-3 * np.cos(phase)
    excess = np.mean(chem(c + dc)) - chem(c) + elastic * np.mean(dc**2)
    return 2 * excess / np.mean(dc**2)


elastic_site = omega * Y * eta**2 * GPA_NM3
W_eff = W - elastic_site
measured_cost = omega * eta**2 * GPA_NM3 * cost_filament
chem_lim, coh_lim = limits(W, T), limits(W_eff, T)
for cost, lim in ((0.0, chem_lim), (measured_cost, coh_lim)):
    low = brentq(wave_stiffness, 0.02, 0.5, args=(cost,))
    high = brentq(wave_stiffness, 0.5, 0.98, args=(cost,))
    assert abs(low - lim[0]) < 1e-4 and abs(high - lim[1]) < 1e-4
assert chem_lim[0] < coh_lim[0] < coh_lim[1] < chem_lim[1]
eta_max = np.sqrt((W - 2 * kT) / (omega * Y * GPA_NM3))
unit_cost = omega * cost_random * GPA_NM3
assert abs(wave_stiffness(0.5, unit_cost * eta_max**2)) < 1e-5
assert wave_stiffness(0.5, unit_cost * (0.98 * eta_max)**2) < 0

# Coherent binodal against direct search over two-phase mixtures
m = brentq(lambda s: s - np.tanh(W_eff * s / (2 * kT)), 0.1, 1.0)
binodal = (0.5 * (1 - m), 0.5 * (1 + m))
lo = np.linspace(0.005, 0.14, 271)[:, None]
hi = np.linspace(0.15, 0.995, 846)[None, :]
share = (c_mid - lo) / (hi - lo)
mix = (share * chem(hi) + (1 - share) * chem(lo)
       + measured_cost * share * (1 - share) * (hi - lo)**2)
i_best, j_best = np.unravel_index(np.argmin(mix), mix.shape)
assert abs(lo[i_best, 0] - binodal[0]) < 0.003
assert abs(hi[0, j_best] - binodal[1]) < 0.003
mix_gain = chem(c_mid) - mix.min()
assert mix_gain > 0 and binodal[0] < c_mid < coh_lim[0]

# Gradient coefficient (times site volume) against the fcc bond sum
d_nn = a_lat / np.sqrt(2)
grad = W * d_nn**2 / 6
bonds = np.array([(i, j, k) for i in (-1, 0, 1) for j in (-1, 0, 1)
                  for k in (-1, 0, 1) if i*i + j*j + k*k == 2]) * a_lat / 2


def bond_excess(kvec):
    """Gradient energy of a wave over its mean square, from bond energies."""
    ci = 0.3 + 0.1 * np.cos(phase)
    total = 0.0
    for b in bonds:
        cj = 0.3 + 0.1 * np.cos(phase + kvec @ b)
        total += np.mean(ci * (1 - cj) + cj * (1 - ci)) * W / 24
    return (total - W * np.mean(ci * (1 - ci))) / np.mean((ci - 0.3)**2)


k_test = np.array([0.03, 0.05, -0.02])
assert abs(bond_excess(k_test) / (grad * k_test @ k_test) - 1) < 1e-3

# Critical and fastest wavelengths at composition c_wave
S_chem = kT / (c_wave * (1 - c_wave)) - 2 * W
S_coh = S_chem + 2 * elastic_site
assert abs(wave_stiffness(c_wave, measured_cost) - S_coh) < 1e-5
lam_chem, lam_coh = [2 * np.pi * np.sqrt(2 * grad / -S)
                     for S in (S_chem, S_coh)]
k_scan = np.linspace(0.01, 6, 60000)
k_fast = k_scan[np.argmax(-k_scan**2 * (S_coh + 2 * grad * k_scan**2))]
assert abs(2 * np.pi / k_fast / (np.sqrt(2) * lam_coh) - 1) < 1e-3
k_lattice = brentq(lambda q: S_coh + 2 * bond_excess(np.array([q, 0, 0])),
                   0.1, 7.0)
lam_lattice = 2 * np.pi / k_lattice

# Diffusion with full chemical potential, between the two spinodals
Ng, spacing, dt, steps = 15, 0.5, 0.02, 750
kx = 2 * np.pi * np.fft.fftfreq(Ng, spacing)
k2 = kx[:, None]**2 + kx[None, :]**2
strain_potential = np.zeros((Ng, Ng))
for i, j in np.ndindex(Ng, Ng):
    if k2[i, j] > 0:
        d = relaxed_strain(C_iso, [kx[i], kx[j], 0]) - EYE
        tr_stress = np.einsum('iikl,kl', C_iso, d)
        strain_potential[i, j] = -tr_stress * eta**2 * omega * GPA_NM3
noise = 1e-3 * rng.normal(size=(Ng, Ng))
noise -= noise.mean()


def rms_ratio(with_strain):
    dck = np.fft.fft2(noise)
    for _ in range(steps):
        c = c_mid + np.fft.ifft2(dck).real
        potential = np.fft.fft2(kT * np.log(c / (1 - c)) + W * (1 - 2 * c))
        potential += (2 * grad * k2 + with_strain * strain_potential) * dck
        dck = dck - dt * k2 * potential
    return np.std(np.fft.ifft2(dck).real) / np.std(noise)


growth_free, growth_strained = rms_ratio(0), rms_ratio(1)
assert growth_free > 2 and growth_strained < 0.5

# Neglected effects: anisotropy, free plate, softer moduli
C_cub = cubic_tensor(c11, c12, c44)
Y100, Y110, Y111 = [wave_cost(C_cub, n)
                    for n in ((1, 0, 0), (1, 1, 0), (1, 1, 1))]
for n in rng.normal(size=(200, 3)):
    assert Y100 * (1 - 1e-10) <= wave_cost(C_cub, n) <= Y111 * (1 + 1e-10)


def low_limit(modulus):
    return limits(W - omega * modulus * eta**2 * GPA_NM3, T)[0]


# Correlations: Bethe critical temperature, checked by cavity iteration
Tc_chem, Tc_coh = W / (2 * KB), W_eff / (2 * KB)
Tc_bethe = W / 24 / np.arctanh(1 / 11) / KB


def cavity_field(temp):
    h, coupling = 1.0, np.tanh(W / 24 / (KB * temp))
    for _ in range(3000):
        h = 11 * np.arctanh(coupling * np.tanh(h))
    return h


assert cavity_field(0.97 * Tc_bethe) > 0.1
assert cavity_field(1.03 * Tc_bethe) < 1e-6

# Net charge per vacancy (unscreened) that removes the instability at c_wave
coul = q_e * 1e9 / (epsilon_0 * eps_r * omega)       # eV/nm^2
q_crit = -S_coh / (2 * np.sqrt(2 * grad * coul))
k_c = 2.0                                            # test wave, 1/nm
xs = np.linspace(0, 2 * np.pi / k_c, 20001)[:-1] * 1e-9
rho = q_e * 0.01 * np.cos(k_c * 1e9 * xs) / (omega * 1e-27)
e_field = np.cumsum(rho) * (xs[1] - xs[0]) / (epsilon_0 * eps_r)
e_field -= e_field.mean()
coul_energy = 0.5 * epsilon_0 * eps_r * np.mean(e_field**2)
coul_site = coul_energy * omega * 1e-27 / q_e
assert abs(coul_site / (0.5 * coul / k_c**2 * 0.01**2 / 2) - 1) < 1e-3
total = S_coh + 2 * grad * k_scan**2 + q_crit**2 * coul / k_scan**2
assert abs(total.min()) < 1e-6
field_site = (0.5 * epsilon_0 * eps_r * (field_MV_cm * 1e8)**2
              * omega * 1e-27 / q_e)
stress_01 = Y * eta * 0.1
d_layer = (relaxed_strain(C_iso, [1, 0, 0]) - EYE) * eta * 0.1
layer_stress = np.einsum('ijkl,kl->ij', C_iso, d_layer)
assert abs(layer_stress[0, 0]) < 1e-10
assert abs(abs(layer_stress[1, 1]) / stress_01 - 1) < 1e-10


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def show_range(label, pair):
    print(f"{label}: {pair[0]:.4f} to {pair[1]:.4f}")


show("Lattice parameter a", a_lat, "nm")
show("Anion site volume", omega, "nm^3")
show("Young modulus E", young, "GPa")
show("Poisson ratio", nu)
show("Vacancy attraction W", W, "eV")
show("Misfit coefficient eta", eta)
show("Temperature", T, "K")
show("kT", kT, "eV")
show("Y = E/(1-nu)", Y, "GPa")
show("Cost modulus, random field", cost_random, "GPa")
show("Cost modulus, filament", cost_filament, "GPa")
show("Elastic cost per site", elastic_site, "eV")
show("Effective attraction W_eff", W_eff, "eV")
for temp in (300.0, 600.0, 900.0):
    show_range(f"Chemical spinodal, {temp:.0f} K", limits(W, temp))
    show_range(f"Coherent spinodal, {temp:.0f} K", limits(W_eff, temp))
show("Width, chemical, working T", chem_lim[1] - chem_lim[0])
show("Width, coherent, working T", coh_lim[1] - coh_lim[0])
show_range("Coherent binodal, working T", binodal)
show("Critical temperature, chemical", Tc_chem, "K")
show("Critical temperature, coherent", Tc_coh, "K")
show("eta that removes the spinodal", eta_max)
show("Test composition between spinodals", c_mid)
show("Its gain by two-phase mixture", mix_gain * 1e3, "meV/site", 3)
show("Noise rms ratio, no misfit", growth_free, digits=3)
show("Noise rms ratio, with misfit", growth_strained, digits=3)
show("Composition for wavelengths", c_wave)
show("Stiffness there, chemical", S_chem, "eV")
show("Stiffness there, coherent", S_coh, "eV")
show("Critical wavelength, chemical", lam_chem, "nm", 3)
show("Critical wavelength, coherent", lam_coh, "nm", 3)
show("Same, gradient term on lattice, [100]", lam_lattice, "nm", 3)
show("Fastest wavelength, coherent", np.sqrt(2) * lam_coh, "nm", 3)
show("Film thickness", film, "nm")
print(f"Cubic C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Cubic Y 100, 110, 111: {Y100:.1f}, {Y110:.1f}, {Y111:.1f} GPa")
show("Lower limit, cubic [100] waves", low_limit(Y100))
show("Lower limit, free plate kept flat", low_limit(plate_modulus))
show("Lower limit, moduli 20% softer", low_limit(0.8 * Y))
show("Bethe chemical critical temp.", Tc_bethe, "K")
show("Misfit stress at dc = 0.1", stress_01, "GPa", 3)
show("Relative permittivity", eps_r)
show("Applied field", field_MV_cm, "MV/cm")
show("Field energy per site", field_site * 1e3, "meV", 3)
show("Charge/vacancy ending instability at c_wave", q_crit, "e", 2)
print("checks complete")
```

Output:

```
Lattice parameter a: 0.421 nm
Anion site volume: 0.01865 nm^3
Young modulus E: 310 GPa
Poisson ratio: 0.18
Vacancy attraction W: 0.25 eV
Misfit coefficient eta: 0.04
Temperature: 600 K
kT: 0.0517 eV
Y = E/(1-nu): 378 GPa
Cost modulus, random field: 378 GPa
Cost modulus, filament: 378 GPa
Elastic cost per site: 0.07043 eV
Effective attraction W_eff: 0.1796 eV
Chemical spinodal, 300 K: 0.0547 to 0.9453
Coherent spinodal, 300 K: 0.0781 to 0.9219
Chemical spinodal, 600 K: 0.1171 to 0.8829
Coherent spinodal, 600 K: 0.1744 to 0.8256
Chemical spinodal, 900 K: 0.1920 to 0.8080
Coherent spinodal, 900 K: 0.3155 to 0.6845
Width, chemical, working T: 0.7657
Width, coherent, working T: 0.6513
Coherent binodal, working T: 0.0391 to 0.9609
Critical temperature, chemical: 1451 K
Critical temperature, coherent: 1042 K
eta that removes the spinodal: 0.05771
Test composition between spinodals: 0.145
Its gain by two-phase mixture: 2.65 meV/site
Noise rms ratio, no misfit: 8.17
Noise rms ratio, with misfit: 0.0836
Composition for wavelengths: 0.25
Stiffness there, chemical: -0.2242 eV
Stiffness there, coherent: -0.08339 eV
Critical wavelength, chemical: 1.14 nm
Critical wavelength, coherent: 1.87 nm
Same, gradient term on lattice, [100]: 1.83 nm
Fastest wavelength, coherent: 2.64 nm
Film thickness: 10 nm
Cubic C11, C12, C44: 300, 95, 155 GPa
Cubic Y 100, 110, 111: 334.8, 394.4, 410.5 GPa
Lower limit, cubic [100] waves: 0.165
Lower limit, free plate kept flat: 0.1352
Lower limit, moduli 20% softer: 0.1587
Bethe chemical critical temp.: 1326 K
Misfit stress at dc = 0.1: 1.51 GPa
Relative permittivity: 10
Applied field: 5 MV/cm
Field energy per site: 1.29 meV
Charge/vacancy ending instability at c_wave: 0.049 e
checks complete
```
